# Bulk oxide charge from threshold voltages at three gate-oxide thicknesses: a numerical check

```python
"""
Result under test: for a gate oxide of thickness t and permittivity kappa,
    V(t) = V0 - 4 pi sigma t/kappa - 2 pi n t^2/kappa      (atomic units),
so the curvature of threshold against thickness gives the bulk charge density n.
sigma: areal charge at and below the oxide/semiconductor interface at threshold.
V0: threshold extrapolated to zero thickness. y: distance from semiconductor.
Positive n and sigma mean positive charge. Device solver: SI units and volts.
"""
import itertools
import numpy as np
import scipy.constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
NM = 1e-9 / BOHR                       # one nanometre in bohr
PER_CM3 = (BOHR * 100) ** -3           # one bohr^-3 in cm^-3
PER_CM2 = (BOHR * 100) ** -2           # one bohr^-2 in cm^-2
MV_CM = HARTREE / (BOHR * 100) / 1e6   # atomic field unit in MV/cm
PI = np.pi

kappa = 9.0
thickness = np.array([10.0, 20.0, 30.0])     # nm
threshold = np.array([1.20, 0.70, -0.01])    # V


def extract(t_nm, volts, permittivity=kappa):
    """Interpolating parabola through three points -> n, sigma, V0 in a.u."""
    t = np.asarray(t_nm) * NM
    v = np.asarray(volts) / HARTREE
    s1 = (v[1] - v[0]) / (t[1] - t[0])
    s2 = (v[2] - v[1]) / (t[2] - t[1])
    c = (s2 - s1) / (t[2] - t[0])
    return (-permittivity * c / (2 * PI),
            -permittivity * (s1 - c * (t[0] + t[1])) / (4 * PI),
            v[0] - s1 * t[0] + c * t[0] * t[1])


def oxide_potential(t, profile, sheet):
    """Integrate Poisson's equation from semiconductor to gate, a.u."""
    sol = solve_ivp(lambda y, f: [f[1], -4 * PI * profile(y) / kappa],
                    (0, t), [0.0, -4 * PI * sheet / kappa], method="DOP853",
                    rtol=1e-10, atol=1e-13, max_step=t / 60)
    assert sol.success
    return sol.y[0, -1]


n, sigma, v0 = extract(thickness, threshold)
second_difference = threshold[0] - 2 * threshold[1] + threshold[2]
step = 10 * NM
n_short = -kappa * second_difference / HARTREE / (4 * PI * step ** 2)
assert abs(n_short / n - 1) < 1e-10
assert 0.9e18 < n * PER_CM3 < 1.2e18

# Direct integration with the extracted charges must return the data.
rebuilt = np.array([v0 + oxide_potential(t * NM, lambda y: n, sigma)
                    for t in thickness]) * HARTREE
assert np.max(np.abs(rebuilt - threshold)) < 1e-6


def model(t_nm):
    t = t_nm * NM
    return HARTREE * (v0 - 4 * PI * sigma * t / kappa
                      - 2 * PI * n * t * t / kappa)


direct_40 = HARTREE * (v0 + oxide_potential(40 * NM, lambda y: n, sigma))
assert abs(model(40.0) - direct_40) < 1e-6
t_off = brentq(model, 1, 60)
sheet_only_30 = HARTREE * (v0 + oxide_potential(30 * NM, lambda y: 0.0, sigma))

# Thickness-dependent interface charge can mimic bulk charge.
mimic = np.array([v0 + oxide_potential(t * NM, lambda y: 0.0,
                  sigma + n * t * NM / 2) for t in thickness]) * HARTREE
assert np.max(np.abs(mimic - threshold)) < 1e-6


# A non-uniform profile returns a tent-weighted mean density.
def uneven(y):
    return n * (0.6 + 0.5 * np.sin(y / 60) + y / 900)


v_uneven = [HARTREE * oxide_potential(t * NM, uneven, sigma) for t in thickness]
tent = quad(lambda y: (step - abs(y - 2 * step)) * uneven(y) / step ** 2,
            step, 3 * step, points=[2 * step])[0]
assert abs(extract(thickness, v_uneven)[0] / tent - 1) < 1e-6


# Charge held within 5 nm of either face makes no curvature.
def bump(distance):
    inside = 0 < distance < 5 * NM
    return 20 * n * np.sin(PI * distance / (5 * NM)) ** 2 if inside else 0.0


near_channel = [HARTREE * oxide_potential(t * NM, bump, 0.0) for t in thickness]
near_gate = [HARTREE * oxide_potential(t * NM, lambda y, t=t: bump(t * NM - y), 0.0)
             for t in thickness]
assert abs(extract(thickness, near_channel)[0] / n) < 1e-4
assert abs(extract(thickness, near_gate)[0] / n) < 1e-4
assert abs(near_channel[2] - near_channel[0]) > 0.1
assert abs(near_gate[2] - near_gate[0]) < 1e-4

# Errors of reading, thickness and permittivity.
reading_error, thickness_error = 0.005, 0.3
reading = [extract(thickness, threshold + reading_error * np.array(s))[0]
           for s in itertools.product((-1, 0, 1), repeat=3)]
spacing = [extract(thickness + thickness_error * np.array(s), threshold)[0]
           for s in itertools.product((-1, 0, 1), repeat=3)]
assert abs(max(reading) / n - 1 - 4 * reading_error / abs(second_difference)) < 1e-8
n_shift, sigma_shift, _ = extract(thickness + 1.0, threshold)
assert abs(n_shift / n - 1) < 1e-10
assert abs((sigma - sigma_shift) / (n * NM) - 1) < 1e-8
straight_middle = 10 + 20 * (threshold[0] - threshold[1]) / (threshold[0] - threshold[2])
assert abs(extract([10, straight_middle, 30], threshold)[0] / n) < 1e-10

# Surface-potential variance of random bulk oxide charges with gate images,
# at zero channel depth. Random interface charges are not included.


def radial(u):
    def f(w):
        r = np.exp(w)
        return (r * (1 / np.hypot(r, u) - 1 / np.hypot(r, 2 - u))) ** 2
    return quad(f, np.log(u) - 12, 8, limit=200)[0]


variance_number = quad(radial, 0, 1, epsabs=1e-7, epsrel=1e-7)[0]
assert abs(variance_number - (2 - 2 * np.log(2))) < 1e-5
rms_mv = 1000 * HARTREE * np.sqrt(2 * PI * n * thickness * NM
                                  * variance_number) / kappa
rms_curvature = rms_mv[0] - 2 * rms_mv[1] + rms_mv[2]

# Complete device with p-type body: nonlinear Poisson equation.
gap, affinity_step = 3.4, 1.5     # eV; second: gate work function less affinity
mass_e, mass_h, kappa_body = 0.2, 1.5, 8.9
acceptors, fixed_sheet, channel_sheet = 1e23, 2.7e16, 1e14   # m^-3, m^-2, m^-2
bulk_si = n / BOHR ** 3


def band_density(mass, temperature):
    return 2 * (2 * PI * mass * sc.m_e * sc.k * temperature / sc.h ** 2) ** 1.5


def device(t_nm, temperature):
    """Threshold, V0 and semiconductor charge at fixed channel density."""
    h = 0.25e-9
    n_ox, n_body = int(round(t_nm * 1e-9 / h)), 1200
    vt = sc.k * temperature / sc.e
    nc, nv = band_density(mass_e, temperature), band_density(mass_h, temperature)
    log_n0 = np.log(nc) + np.log(nv / acceptors) - gap / vt
    flat = affinity_step - gap + vt * np.log(nv / acceptors)
    link = np.r_[np.full(n_ox, kappa), np.full(n_body, kappa_body)] * sc.epsilon_0 / h
    weight = np.r_[np.zeros(n_ox), h / 2, np.full(n_body, h)]
    fixed = sc.e * (np.r_[np.full(n_ox, bulk_si * h), bulk_si * h / 2 + fixed_sheet,
                          np.zeros(n_body)] - acceptors * weight)

    def carriers(phi):
        return acceptors * np.exp(-phi / vt), np.exp(log_n0 + phi / vt)

    def energy(phi):
        p, el = carriers(phi)
        return (0.5 * np.sum(link * np.diff(phi) ** 2) - np.sum(fixed * phi)
                + sc.e * vt * np.sum(weight * (p + el)))

    def solve(gate):
        depth = np.arange(n_body + 1) * h
        width = np.sqrt(2 * kappa_body * sc.epsilon_0 * 3.1 / (sc.e * acceptors))
        body = 3.1 * np.clip(1 - depth / width, 0, None) ** 2
        phi = np.r_[np.linspace(gate, 3.1, n_ox + 1)[:-1], body]
        for _ in range(500):
            p, el = carriers(phi)
            flux = link * np.diff(phi)
            residual = np.diff(flux) + (fixed + sc.e * weight * (p - el))[1:-1]
            matrix = np.zeros((3, len(phi) - 2))
            matrix[0, 1:] = matrix[2, :-1] = link[1:-1]
            matrix[1] = -(link[1:] + link[:-1]) - (sc.e * weight * (p + el) / vt)[1:-1]
            change = np.r_[0, solve_banded((1, 1), matrix, -residual), 0]
            largest = np.max(np.abs(change))
            if largest < 1e-8:
                return phi + change
            scale, old = min(1.0, 0.2 / largest), energy(phi)
            while energy(phi + scale * change) > old + 1e-12 * abs(old) and scale > 1e-6:
                scale /= 2
            phi = phi + scale * change
        raise AssertionError("Poisson solver did not converge")

    def mismatch(gate):
        return np.log(np.sum(weight * carriers(solve(gate))[1]) / channel_sheet)

    gate = brentq(mismatch, 0.5, 5.0, xtol=1e-10)
    phi = solve(gate)
    p, el = carriers(phi)
    charge = np.sum(weight * (p - el - acceptors))
    return gate + flat, phi[n_ox] + flat, charge, el[n_ox] / nc


device_results = {}
for temperature in (300.0, 423.0):
    rows = np.array([device(t, temperature) for t in thickness])
    found_n, found_sigma, found_v0 = extract(thickness, rows[:, 0])
    true_sigma = (fixed_sheet + rows[0, 2]) * BOHR ** 2
    assert abs(found_n / n - 1) < 1e-4
    assert abs(found_sigma / true_sigma - 1) < 1e-3
    assert abs(found_v0 * HARTREE - rows[0, 1]) < 1e-4
    assert np.ptp(rows[:, 1]) < 1e-5
    device_results[temperature] = (rows, found_n, found_sigma, found_v0)

# Oxide field and tunnelling exponent for electrons at the conduction-band edge,
# with the surface potential frozen at its threshold value. In a filled, confined
# channel the electrons lie higher in energy and the exponent is smaller.
barrier, tunnel_mass, gate_drive, rough_breakdown = 2.1, 0.3, 6.0, 8.0
field_30 = 4 * PI * (sigma + n * 30 * NM) / kappa * MV_CM
extra = (gate_drive - threshold[0]) / HARTREE / (10 * NM)
field_on = (extra - 4 * PI * sigma / kappa) * MV_CM


def exponent(added_slope):
    y = np.linspace(0, 10 * NM, 20001)
    phi = added_slope * y - 4 * PI * sigma * y / kappa - 2 * PI * n * y * y / kappa
    height = np.clip(barrier / HARTREE - phi, 0, None)
    f = 2 * np.sqrt(2 * tunnel_mass * height)
    return np.sum((f[1:] + f[:-1]) / 2) * (y[1] - y[0])


exponent_threshold, exponent_on = exponent(0.0), exponent(extra)
assert exponent_threshold > exponent_on
assert field_30 < rough_breakdown and field_on < rough_breakdown

print("Oxide thicknesses (nm):", thickness)
print("Thresholds (V):", threshold)
print(f"Oxide permittivity: {kappa:.1f}")
print(f"Second difference: {second_difference:.3f} V")
print(f"Bulk density n: {n:.4e} bohr^-3")
print(f"Bulk density n: {n * PER_CM3:.3e} cm^-3")
print(f"Bulk density n: {n / (BOHR * 1e10) ** 3:.3e} angstrom^-3")
print(f"Net sheet density sigma: {sigma * PER_CM2:.3e} cm^-2")
print(f"Zero-thickness threshold V0: {v0 * HARTREE:.3f} V")
print(f"Linear coefficient: {4 * PI * sigma / kappa * HARTREE * NM:.5f} V/nm")
print(f"Quadratic coefficient: {2 * PI * n / kappa * HARTREE * NM ** 2:.6f} V/nm^2")
print("Thresholds from integration (V):", np.round(rebuilt, 4))
print(f"Normally-off thickness limit: {t_off:.2f} nm")
print(f"Predicted threshold at 40 nm: {model(40.0):.3f} V")
print(f"Threshold at 30 nm with n = 0: {sheet_only_30:.3f} V")
print(f"Mimicking sheet growth per 10 nm: {n * step / 2 * PER_CM2:.2e} cm^-2")
print(f"Uneven test profile, weighted mean / n: {tent / n:.4f}")
print(f"Reading error assumed: {reading_error:.3f} V")
print(f"n range, reading: {min(reading)*PER_CM3:.2e} to {max(reading)*PER_CM3:.2e} cm^-3")
print(f"Independent thickness error assumed: {thickness_error:.1f} nm")
print(f"n range, thickness: {min(spacing)*PER_CM3:.2e} to {max(spacing)*PER_CM3:.2e} cm^-3")
print(f"Middle thickness for a straight line: {straight_middle:.2f} nm")
print(f"Sigma drop for common +1 nm offset: {(sigma-sigma_shift)*PER_CM2:.2e} cm^-2")
for k in (8.0, 10.0):
    print(f"n if permittivity is {k:.0f}: {extract(thickness, threshold, k)[0]*PER_CM3:.2e} cm^-3")
print(f"Mean charge spacing n^(-1/3): {n ** (-1 / 3) / NM:.2f} nm")
print("Rms surface potential from bulk charges alone, 10/20/30 nm (mV):", np.round(rms_mv, 1))
print(f"Second difference of that bulk-charge rms potential: {rms_curvature:.2f} mV")
print(f"Device body: acceptors {acceptors/1e6:.1e} cm^-3, permittivity {kappa_body}")
print(f"Device gap {gap} eV; work function less affinity {affinity_step} eV")
print(f"Device masses: electron {mass_e}, hole {mass_h} m_e")
print(f"Device fixed interface charge: {fixed_sheet/1e4:.2e} cm^-2")
print(f"Device channel density at threshold: {channel_sheet/1e4:.1e} cm^-2")
for temperature, (rows, fn, fs, fv) in device_results.items():
    print(f"Device thresholds at {temperature:.0f} K (V):", np.round(rows[:, 0], 3))
    print(f"  extracted n: {fn * PER_CM3:.3e} cm^-3")
    print(f"  extracted sigma: {fs * PER_CM2:.3e} cm^-2; V0: {fv * HARTREE:.3f} V")
    print(f"  semiconductor charge: {rows[0, 2] / 1e4:.3e} cm^-2")
    print(f"  surface electron density / band density: {rows[0, 3]:.3f}")
print(f"Largest oxide field, 30 nm at threshold: {field_30:.2f} MV/cm")
print(f"Gate drive considered on 10 nm: {gate_drive:.1f} V")
print(f"Interface oxide field at that drive, surface potential frozen: {field_on:.2f} MV/cm")
print(f"Rough breakdown field: {rough_breakdown:.0f} MV/cm")
print(f"Tunnel barrier {barrier} eV, tunnel mass {tunnel_mass} m_e (rough)")
print(f"Tunnelling exponent, 10 nm at threshold: {exponent_threshold:.1f}")
print(f"Band-edge tunnelling exponent, 10 nm at gate drive, surface potential frozen: {exponent_on:.1f}")
print("all assertions hold")
```

Running it gives:

```
Oxide thicknesses (nm): [10. 20. 30.]
Thresholds (V): [ 1.2   0.7  -0.01]
Oxide permittivity: 9.0
Second difference: -0.210 V
Bulk density n: 1.5478e-07 bohr^-3
Bulk density n: 1.044e+18 cm^-3
Bulk density n: 1.044e-06 angstrom^-3
Net sheet density sigma: 9.201e+11 cm^-2
Zero-thickness threshold V0: 1.490 V
Linear coefficient: 0.01850 V/nm
Quadratic coefficient: 0.001050 V/nm^2
Thresholds from integration (V): [ 1.2   0.7  -0.01]
Normally-off thickness limit: 29.88 nm
Predicted threshold at 40 nm: -0.930 V
Threshold at 30 nm with n = 0: 0.935 V
Mimicking sheet growth per 10 nm: 5.22e+11 cm^-2
Uneven test profile, weighted mean / n: 1.0231
Reading error assumed: 0.005 V
n range, reading: 9.45e+17 to 1.14e+18 cm^-3
Independent thickness error assumed: 0.3 nm
n range, thickness: 6.86e+17 to 1.41e+18 cm^-3
Middle thickness for a straight line: 18.26 nm
Sigma drop for common +1 nm offset: 1.04e+11 cm^-2
n if permittivity is 8: 9.28e+17 cm^-3
n if permittivity is 10: 1.16e+18 cm^-3
Mean charge spacing n^(-1/3): 9.86 nm
Rms surface potential from bulk charges alone, 10/20/30 nm (mV): [32.1 45.4 55.6]
Second difference of that bulk-charge rms potential: -3.09 mV
Device body: acceptors 1.0e+17 cm^-3, permittivity 8.9
Device gap 3.4 eV; work function less affinity 1.5 eV
Device masses: electron 0.2, hole 1.5 m_e
Device fixed interface charge: 2.70e+12 cm^-2
Device channel density at threshold: 1.0e+10 cm^-2
Device thresholds at 300 K (V): [ 1.135  0.633 -0.079]
  extracted n: 1.044e+18 cm^-3
  extracted sigma: 9.316e+11 cm^-2; V0: 1.428 V
  semiconductor charge: -1.768e+12 cm^-2
  surface electron density / band density: 0.061
Device thresholds at 423 K (V): [ 1.065  0.553 -0.168]
  extracted n: 1.044e+18 cm^-3
  extracted sigma: 9.759e+11 cm^-2; V0: 1.366 V
  semiconductor charge: -1.724e+12 cm^-2
  surface electron density / band density: 0.025
Largest oxide field, 30 nm at threshold: 0.81 MV/cm
Gate drive considered on 10 nm: 6.0 V
Interface oxide field at that drive, surface potential frozen: 4.61 MV/cm
Rough breakdown field: 8 MV/cm
Tunnel barrier 2.1 eV, tunnel mass 0.3 m_e (rough)
Tunnelling exponent, 10 nm at threshold: 83.7
Band-edge tunnelling exponent, 10 nm at gate drive, surface potential frozen: 24.9
all assertions hold
```
